**Piezoelectric coefficient from quadratic electrostriction**

For a strain $S_3=Q_{33}P^2$, the program tests $d_{33}=2Q_{33}P_s\varepsilon_0\chi$, where $Q_{33}$ is the electrostriction coefficient, $P_s$ the spontaneous polarization, $\varepsilon_0$ the vacuum permittivity and $\chi$ the differential susceptibility at $P_s$ and constant stress. It finds stable equilibria of an energy in polarization and three normal strains by Newton's method, and obtains the response slopes by finite differences. It asserts agreement with the formula for both polarization directions and for negative $Q_{33}$, and agreement of the direct effect with the same coefficient. It also asserts the quadratic correction in the field, the law for films with held in-plane strain, and the slope for a strain with an added quartic term. For the chosen model parameters the output shows 3.0 pm/V for the free crystal and 2.14 pm/V for a film unstressed at zero field. With the quartic strain law, the coefficient inferred from the spontaneous strain is +2.0 pm/V, while the actual one is −1.0 pm/V.

## Program and output

```python
"""Result under test: if the strain along the polar axis is S = Q P^2, then the
small-signal longitudinal piezoelectric coefficient at constant stress is
    d33 = dS/dE = 2 Q Ps eps0 chi .
P: polarization (C/m^2), Ps: its zero-field value, E: field (V/m),
Q: electrostriction (m^4/C^2), chi = (dP/dE)/eps0 taken at Ps and constant stress.
The reference side minimizes an energy over P and three normal strains by
Newton's method and differentiates the solutions numerically.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0

alpha, beta = -2.0e9, 5.0e10            # V m/C, V m^5/C^3
Q33, Q13 = 0.03, -0.01                  # m^4/C^2
s11, s12 = 5.0e-12, -1.5e-12            # 1/Pa, isotropic: s33=s11, s13=s12
compliance = np.array([[s11, s12, s12], [s12, s11, s12], [s12, s12, s11]])
stiffness = np.linalg.inv(compliance)
ALL_FREE = [0, 1, 2, 3]                 # P, S1, S2, S3 all relax
FILM = [0, 3]                           # in-plane strains S1, S2 are held


def build_model(q_long, q_trans, quartic=0.0):
    """Gradient and Hessian of the energy; eigenstrain 3 is qP^2 + quartic P^4."""
    P, S1, S2, S3, E, T = sp.symbols("P S1 S2 S3 E T")
    elastic = sp.Matrix([S1 - q_trans * P**2, S2 - q_trans * P**2,
                         S3 - q_long * P**2 - quartic * P**4])
    energy = (alpha * P**2 / 2 + beta * P**4 / 4 - E * P - T * S3
              + (elastic.T * sp.Matrix(stiffness.tolist()) * elastic)[0] / 2)
    unknowns = (P, S1, S2, S3)
    gradient = [sp.diff(energy, v) for v in unknowns]
    hessian = [[sp.diff(g, v) for v in unknowns] for g in gradient]
    args = (P, S1, S2, S3, E, T)
    return sp.lambdify(args, gradient), sp.lambdify(args, hessian)


def equilibrium(model, field=0.0, stress=0.0, free=ALL_FREE,
                start_P=0.2, inplane=0.0):
    """Stable stationary point (P, S1, S2, S3) near start_P."""
    x = np.array([start_P, inplane, inplane, 0.0])
    for _ in range(30):
        g = np.array(model[0](*x, field, stress), dtype=float)[free]
        H = np.array(model[1](*x, field, stress), dtype=float)[np.ix_(free, free)]
        step = np.linalg.solve(H, -g)
        x[free] += step
    assert np.max(np.abs(step)) < 1e-13
    assert np.all(np.linalg.eigvalsh(H) > 0)
    return x


def field_slopes(model, h=1.0e5, **kw):
    """Numerical dP/dE and dS3/dE at zero field."""
    diff = (equilibrium(model, field=h, **kw)
            - equilibrium(model, field=-h, **kw)) / (2 * h)
    return diff[0], diff[3]


def close(a, b, rel=1e-6):
    return abs(a - b) <= rel * abs(b)


# Derived formulas for the free crystal
Ps = np.sqrt(-alpha / beta)
response = 1 / (alpha + 3 * beta * Ps**2)       # eps0 chi, F/m
chi = response / epsilon_0
d33 = 2 * Q33 * Ps * epsilon_0 * chi

crystal = build_model(Q33, Q13)
rest = equilibrium(crystal)
slope_P, slope_S = field_slopes(crystal)
assert close(rest[0], Ps) and close(rest[3], Q33 * Ps**2)
assert close(slope_P, response)
assert close(slope_S, d33)

# Reversed polarization, and negative electrostriction
reversed_d = field_slopes(crystal, start_P=-0.2)[1]
assert close(reversed_d, -d33)
negative_d = field_slopes(build_model(-Q33, Q13))[1]
assert close(negative_d, 2 * (-Q33) * Ps * response)

# Direct effect: polarization change per unit stress at fixed field
dT = 1.0e6
direct_d = (equilibrium(crystal, stress=dT)[0]
            - equilibrium(crystal, stress=-dT)[0]) / (2 * dT)
assert close(direct_d, d33, 1e-5)

# Quadratic term of the strain response
h = 1.0e6
curvature = (equilibrium(crystal, field=h)[3] + equilibrium(crystal, field=-h)[3]
             - 2 * rest[3]) / h**2
assert close(curvature, -4 * Q33 * response**2, 1e-4)
fields = [1.0e7, 1.0e8]
strain_changes = [equilibrium(crystal, field=E)[3] - rest[3] for E in fields]
departures = [dS / (d33 * E) - 1 for dS, E in zip(strain_changes, fields)]
first_order = [-response * E / Ps for E in fields]
# the neglected next term is of second order in response*E/Ps
assert abs(departures[0] - first_order[0]) < 4 * first_order[0]**2

# Film with held in-plane strain: unstressed at Ps, then stretched by 0.5 %
Q_eff = Q33 - 2 * s12 * Q13 / (s11 + s12)
matched = Q13 * Ps**2
film_response = 1 / (1 / response + 8 * Q13**2 * Ps**2 / (s11 + s12))
film_P_slope, film_d = field_slopes(crystal, free=FILM, inplane=matched)
assert close(film_P_slope, film_response)
assert close(film_d, 2 * Q_eff * Ps * film_response)
misfit = 0.005
stretched = dict(free=FILM, inplane=matched + misfit)
P_stretched = equilibrium(crystal, **stretched)[0]
stretched_P_slope, stretched_d = field_slopes(crystal, **stretched)
assert abs(P_stretched / Ps - 1) > 1e-3
assert close(stretched_d, 2 * Q_eff * P_stretched * stretched_P_slope)

# Strain that is not purely quadratic: the secant Q misleads
a, b = 0.05, -0.75
mixed = build_model(a, Q13, b)
mixed_strain = equilibrium(mixed)[3]
mixed_d = field_slopes(mixed)[1]
Q_secant = mixed_strain / Ps**2
secant_d = 2 * Q_secant * Ps * response
assert close(mixed_d, (2 * a * Ps + 4 * b * Ps**3) * response)
assert mixed_d * secant_d < 0

thickness = 10e-9
voltage = fields[0] * thickness
pm = 1e12
print(f"alpha = {alpha:.2e} V m/C")
print(f"beta = {beta:.2e} V m^5/C^3")
print(f"Q33 = {Q33:.3f} m^4/C^2")
print(f"Q13 = {Q13:.3f} m^4/C^2")
print(f"s11 = s33 = {s11:.2e} 1/Pa")
print(f"s12 = s13 = {s12:.2e} 1/Pa")
print(f"vacuum permittivity = {epsilon_0:.4e} F/m")
print(f"spontaneous polarization Ps = {Ps:.4f} C/m^2")
print(f"eps0*chi = {response:.4e} F/m")
print(f"susceptibility chi = {chi:.2f} (dimensionless)")
print(f"relative permittivity 1+chi = {1 + chi:.2f} (dimensionless)")
print(f"spontaneous strain S3 = {100 * rest[3]:.4f} %")
print(f"d33 from formula = {d33 * pm:.4f} pm/V")
print(f"d33 from energy minimization = {slope_S * pm:.4f} pm/V")
print(f"d33 with Ps reversed = {reversed_d * pm:.4f} pm/V")
print(f"d33 with Q33 negative = {negative_d * pm:.4f} pm/V")
print(f"direct effect dP/dstress = {direct_d * pm:.4f} pC/N")
print(f"thickness of mechanically free layer = {thickness * 1e9:.1f} nm")
print(f"applied voltage = {voltage:.2f} V")
print(f"thickness change, minimized = {strain_changes[0] * thickness * pm:.4f} pm")
print(f"thickness change, d33*V = {d33 * voltage * pm:.4f} pm")
for E, dep, est in zip(fields, departures, first_order):
    print(f"field {E / 1e6:.0f} MV/m: departure from linear = {100 * dep:.2f} %")
    print(f"field {E / 1e6:.0f} MV/m: first-order estimate = {100 * est:.2f} %")
print(f"film Q_eff = {Q_eff:.5f} m^4/C^2")
print(f"film eps0*chi = {film_P_slope:.4e} F/m")
print(f"film d33, unstressed at Ps = {film_d * pm:.4f} pm/V")
print(f"film misfit added = {100 * misfit:.2f} %")
print(f"stretched film polarization = {P_stretched:.4f} C/m^2")
print(f"stretched film eps0*chi = {stretched_P_slope:.4e} F/m")
print(f"stretched film d33 = {stretched_d * pm:.4f} pm/V")
print(f"quartic law: a = {a:.3f} m^4/C^2")
print(f"quartic law: b = {b:.3f} m^8/C^4")
print(f"quartic law: spontaneous strain = {100 * mixed_strain:.4f} %")
print(f"quartic law: secant Q = {Q_secant:.4f} m^4/C^2")
print(f"quartic law: d33 from secant Q = {secant_d * pm:.4f} pm/V")
print(f"quartic law: true d33 = {mixed_d * pm:.4f} pm/V")
print("every check passed")
```

Running it gives:

```
alpha = -2.00e+09 V m/C
beta = 5.00e+10 V m^5/C^3
Q33 = 0.030 m^4/C^2
Q13 = -0.010 m^4/C^2
s11 = s33 = 5.00e-12 1/Pa
s12 = s13 = -1.50e-12 1/Pa
vacuum permittivity = 8.8542e-12 F/m
spontaneous polarization Ps = 0.2000 C/m^2
eps0*chi = 2.5000e-10 F/m
susceptibility chi = 28.24 (dimensionless)
relative permittivity 1+chi = 29.24 (dimensionless)
spontaneous strain S3 = 0.1200 %
d33 from formula = 3.0000 pm/V
d33 from energy minimization = 3.0000 pm/V
d33 with Ps reversed = -3.0000 pm/V
d33 with Q33 negative = -3.0000 pm/V
direct effect dP/dstress = 3.0000 pC/N
thickness of mechanically free layer = 10.0 nm
applied voltage = 0.10 V
thickness change, minimized = 0.2964 pm
thickness change, d33*V = 0.3000 pm
field 10 MV/m: departure from linear = -1.21 %
field 10 MV/m: first-order estimate = -1.25 %
field 100 MV/m: departure from linear = -9.68 %
field 100 MV/m: first-order estimate = -12.50 %
film Q_eff = 0.02143 m^4/C^2
film eps0*chi = 2.4943e-10 F/m
film d33, unstressed at Ps = 2.1380 pm/V
film misfit added = 0.50 %
stretched film polarization = 0.1971 C/m^2
stretched film eps0*chi = 2.5675e-10 F/m
stretched film d33 = 2.1691 pm/V
quartic law: a = 0.050 m^4/C^2
quartic law: b = -0.750 m^8/C^4
quartic law: spontaneous strain = 0.0800 %
quartic law: secant Q = 0.0200 m^4/C^2
quartic law: d33 from secant Q = 2.0000 pm/V
quartic law: true d33 = -1.0000 pm/V
every check passed
```
